Why do ε∥(z) and ε⊥(z) have different fluctuation formulas, and where does the Ewald denominator come from?

I am simulating a film of water on a diamond slab, with the surface normal along z, and I want the static dielectric profiles from a run at zero field. For a cell that is periodic in x and y I have the formulas

ε∥(z) = 1 + 2πβ⟨δm∥(z)·δM∥⟩,

1/ε⊥(z) = 1 − 4πβ⟨δm_z(z) δM_z⟩,

where m is the polarisation density and M the total dipole moment. With three-dimensional tin-foil Ewald summation the last term is supposed to be divided by 1 + 4πβ⟨δM_z²⟩/V. How is all this derived? Why is there 2π in one formula and 4π in the other, and why does the second give the inverse? Can I drop the denominator if I leave enough vacuum between the periodic copies of the slab?

Answer

The correlations give the response of the polarisation to the applied field, whereas a permittivity refers to the field inside the material. Your three formulas come from three different relations between these two fields.

1. Premises and conventions

I use Gaussian units and β = 1/(k_B T). To convert the fluctuation formulas to SI, replace 4π by 1/ε₀ and 2π by 1/(2ε₀).

(a) The system is classical and in canonical equilibrium. It consists of point charges qᵢ of constant magnitude at positions rᵢ, grouped in neutral units: molecules, or cores carrying a charge on a spring. All coordinates that carry polarisation, including those of the solid, are sampled at the temperature T.

(b) The cell has area A, height L and volume V = AL. The matter is confined to a slab, anchored in z, that leaves an empty gap of width g. Integrals over z cover the height L.

(c) The equilibrium state has a threefold or fourfold axis along z and a mirror plane containing that axis. Laterally averaged response tensors are then diagonal, with equal xx and yy elements.

(d) The potential of the charges is periodic in x and y. With two-dimensional (2D) periodicity, space is open along z. With three-dimensional (3D) tin-foil Ewald summation, the potential is a Fourier series without the term of zero wave vector, so it is periodic in z as well.

Averages ⟨…⟩ are taken at zero field, and δa = a − ⟨a⟩. A subscript 2 or 3 names the boundary condition. The symbol Δ denotes the change of an ensemble average to first order in a static, uniform applied field E⁰.

2. The polarisation density

Choose a reference site in each neutral unit. Let Rᵢ be the reference site of the unit that contains charge i, and put aᵢ = rᵢ − Rᵢ, keeping the units unbroken across cell boundaries. With δ³ the Dirac function, define

P(r) = Σᵢ qᵢ aᵢ ∫₀¹ δ³(r − Rᵢ − s aᵢ) ds.   (1)

Acting on this Dirac function, −aᵢ·∇ equals ∂/∂s. The integral over s can therefore be done:

−∇·P = Σᵢ qᵢ [δ³(r − rᵢ) − δ³(r − Rᵢ)] = ρ(r).

The terms at the reference sites cancel because each unit is neutral, which leaves the full charge density ρ, with no multipole expansion.

Let m(z) be the average of P over x and y. Integrating (1) over the cell gives the total dipole moment,

M = A ∫ m(z) dz = Σᵢ qᵢ rᵢ.   (2)

The lateral parts of these vectors are m∥ = (m_x, m_y) and M∥ = (M_x, M_y). The choice of reference sites is part of the definition of m∥(z).

3. Response to the applied field

The applied field changes the potential energy from U to U − M·E⁰. With Γ standing for all coordinates, the mean of a component m_a in the field is

∫ m_a(z) exp(−βU + βM·E⁰) dΓ / ∫ exp(−βU + βM·E⁰) dΓ.

Differentiate with respect to E⁰_b at zero field. The numerator contributes β⟨m_a M_b⟩ and the denominator contributes −β⟨m_a⟩⟨M_b⟩. By (c) the terms with a ≠ b vanish, so

Δm_a(z) = β⟨δm_a(z) δM_a⟩ E⁰_a,   a = x, y, z,   (3)

with no sum over a. The correlation involves the dipole of the whole cell because that is the quantity to which a uniform field couples. Any spontaneous polarisation ⟨m_z(z)⟩ of the interface is subtracted by the δ.

4. The field inside the slab

Let E(z) be the lateral average of the total field, applied field included, and let D(z) = E(z) + 4πm(z). The relations of this section hold configuration by configuration.

The x or y derivative of a function periodic in x and y has zero lateral average. Applied to the potential of the charges, this gives

E∥(z) = E⁰∥   (4)

for both boundary conditions.

Next, average Gauss's law laterally, with ρ = −∇·P. The x and y derivatives drop out for the same reason, leaving dE_z/dz = −4π dm_z/dz. Hence

D_z = E_z(z) + 4πm_z(z) is independent of z.   (5)

The boundary condition fixes this constant. In 2D, a plane of charge density σ contributes a field +2πσ above it and −2πσ below it. Outside the slab these contributions add to zero by neutrality, and m_z vanishes there too. Thus

D_z = E⁰_z   (2D).   (6)

In 3D the potential of the charges is periodic in z, so their field integrates to zero over the cell and ∫E_z dz = L E⁰_z. Integrating (5) over z and using (2) gives

D_z = E⁰_z + 4πM_z/V   (3D).   (7)

5. The profiles

By (4) and (5), the uniform quantity is E in the plane and D along the normal. Define each profile as a response to the uniform quantity:

ε∥(z) = ΔD_x(z)/ΔE_x,   1/ε⊥(z) = ΔE_z(z)/ΔD_z.   (8)

These definitions assume no local relation between D and E. The inverse appears in the second because there the uniform quantity, which stands in the denominator, is D.

In the plane, (3) and (4) give

ε∥(z) = 1 + 4πΔm_x(z)/E⁰_x = 1 + 4πβ⟨δm_x(z) δM_x⟩.

By (c), the xx correlation equals the yy correlation, so each is half of the scalar product. For both boundary conditions,

ε∥(z) = 1 + 2πβ⟨δm∥(z)·δM∥⟩.   (9)

The 2π is thus 4π shared between two equivalent directions.

Along the normal, (5) and (8) give

1/ε⊥(z) = 1 − 4πΔm_z(z)/ΔD_z.

In 2D, (6) says that ΔD_z = E⁰_z, and (3) yields

1/ε⊥(z) = 1 − 4πβ⟨δm_z(z) δM_z⟩₂.   (10)

In 3D, integrating (3) over the cell gives ΔM_z = β⟨δM_z²⟩₃ E⁰_z. Then (7) becomes

ΔD_z = (1 + X) E⁰_z,   with X = 4πβ⟨δM_z²⟩₃/V,

and therefore

1/ε⊥(z) = 1 − 4πβ⟨δm_z(z) δM_z⟩₃ / (1 + 4πβ⟨δM_z²⟩₃/V).   (11)

Equations (9) to (11) hold under premises (a) to (d), for the static response to first order in the field.

6. Why (10) and (11) describe the same profile

Write c₂(z) and c₃(z) for 4πβ⟨δm_z(z) δM_z⟩ in the two ensembles. By (2), X = (1/L)∫c₃ dz.

To compare the ensembles, split the Coulomb energy at E⁰ = 0 into lateral Fourier components. The laterally uniform component has the energy (A/8π)∫E_z² dz. In 2D the field is E_z = −4πm_z, and in 3D it is E_z = −4π(m_z − M_z/V). Squaring and integrating gives

U₂ = 2πA ∫m_z² dz,   U₃ = U₂ − 2πM_z²/V.   (12)

For a nonzero lateral wave vector of magnitude k, two charges whose heights differ by z interact through the kernel (2π/k) exp(−k|z|). Their periodic copies along z add a geometric series,

(2π/k) Σₙ [exp(−k(nL + z)) + exp(−k(nL − z))] = (4π/k) cosh(kz)/(exp(kL) − 1),

where n = 1, 2, … Since |z| ≤ L − g, this is at most (4π/k) exp(−kg)/(1 − exp(−kL)).

For the rest of the answer I add two premises: the gap is wide enough for these exponentially decaying terms to be dropped, and m_z(z) and M_z are jointly Gaussian.

By (12), the 2D Boltzmann weight is then the 3D weight multiplied by exp(−2πβM_z²/V). A 3D sum to which the energy 2πM_z²/V has been added therefore samples the 2D ensemble and takes formula (10).

The extra factor adds 4πβ/V to the inverse variance of M_z, so

⟨δM_z²⟩₂ = ⟨δM_z²⟩₃/(1 + X).

The factor depends on the configuration through M_z alone, so it leaves the mean of m_z(z) at given M_z unchanged. For Gaussian variables that mean is linear in M_z, with some slope b(z), and the covariance is b(z)⟨δM_z²⟩. The covariance is thus rescaled like the variance:

c₂(z) = c₃(z)/(1 + X).   (13)

This makes (10) and (11) equal.

7. Can vacuum replace the denominator?

Define the length

ℓ = ∫[1 − 1/ε⊥(z)] dz = 4πβ⟨δM_z²⟩₂/A.

The second form follows from (10) and shows that ℓ does not depend on L. Integrating (11) gives ℓ = LX/(1 + X), or

1/(1 + X) = 1 − ℓ/L = (1/L) ∫dz/ε⊥(z).   (14)

So the denominator 1 + X is the permittivity of the whole cell, gap included, with its layers combined as capacitors in series.

If you omit it, you compute 1 − c₃ in place of 1/ε⊥. By (13) and (14),

1 − c₃(z) = 1/ε⊥(z) − [1 − 1/ε⊥(z)] ℓ/(L − ℓ).   (15)

At large L this error falls as 1/L. Its magnitude relative to 1/ε⊥ is |ε⊥ − 1| ℓ/(L − ℓ), so a large permittivity amplifies it.

8. Illustration: a model water film on diamond

Take diamond in −d < z < 0 and water in 0 < z < w, with d = 2 nm, w = 3 nm, L = 15 nm, A = 9 nm² and T = 300 K. Represent both by harmonic polarisation fields. Each component m of the polarisation has the energy

A ∫ [m² + ξ²(dm/dz)²]/(2χ) dz,   χ = (ε − 1)/4π,

integrated over each medium separately, and the z component has the electrostatic energy (12) in addition.

The diamond is modelled as a local medium, ξ = 0, with the static dielectric constant ε = 5.7 (compiled value at 300 K, Ioffe Institute). For the water I assume ε = 80, ξ = 0.5 nm and a polarisation that vanishes at both faces of the film. The results below belong to this model.

The energy has the form (A/2)∫m Km dz with a symmetric linear operator K, so equipartition gives ⟨δm(z) δm(z′)⟩ = K⁻¹(z, z′)/(βA). Integrating over z′ shows that c(z) = 4πβ⟨δm(z) δM⟩ solves Kc = 4π. After multiplication by χ, the three cases read

c∥ − ξ²c∥″ = ε − 1,

εc₂ − ξ²c₂″ = ε − 1,

εc₃ − ξ²c₃″ = (ε − 1)(1 + X),

where c∥ = ε∥ − 1 and primes denote z derivatives. The last two equations reproduce (13). In the diamond, c∥ = ε − 1 and c₂ = 1 − 1/ε. In the water,

c∥ = (ε − 1) f(z, ξ),   c₂ = (1 − 1/ε) f(z, λ),

f(z, s) = 1 − cosh((z − w/2)/s)/cosh(w/2s),

with λ = ξ/√ε = 0.0559 nm. The inverse perpendicular profile therefore varies over a shorter distance than the parallel profile.

Integrating c₂, with subscripts d and w for diamond and water, gives

ℓ = (1 − 1/ε_d) d + (1 − 1/ε_w)[w − 2λ tanh(w/2λ)] = 4.50 nm.

By (14), 1 + X = 1.43. The root-mean-square fluctuation of M_z is 11.6 debye in 2D and 13.8 debye in 3D. The profiles are:

position | ε∥ | c₃ | 1/ε⊥ from (11) | 1 − c₃
diamond | 5.7 | 1.178 | 0.175 | -0.178
z = 0.05 nm | 8.48 | 0.834 | 0.416 | 0.166
z = 0.2 nm | 26.9 | 1.371 | 0.0401 | -0.371
z = 0.5 nm | 50.5 | 1.411 | 0.0126 | -0.411
film centre | 72.2 | 1.411 | 0.0125 | -0.411

With the denominator, the 3D correlations return ε⊥ = 5.7 in the diamond and 80 at the film centre. Without it, both values come out negative, even with 10 nm of vacuum in the cell. By (15), bringing the relative error of 1/ε⊥ at the film centre down to 0.1 by vacuum alone would take a cell of height 3600 nm.